Saturation of an atomic-layer-deposition pulse under irreversible Langmuir adsorption

In the example treated below, a precursor pulse of 100 ms covers 90.7 % of the surface. A second 100 ms at the same flux raises the coverage to 99.1 %, a gain of only 8.4 percentage points. The vacant fractions explain the pattern: 0.0927 remains after the first interval and 0.0086 after the second, and 0.0927² = 0.0086. Each equal interval multiplies the vacant fraction by the same factor. The theorem states when this happens and how the factor depends on the flux.

**Assumptions and definitions**

A precursor gas strikes a flat surface. The impinging flux J is the number of molecules that hit the surface per unit area and time, whether they stick or not. Let N be the number of adsorbed molecules per unit area at saturation, and let θ be the adsorbed density divided by N. Thus θ runs from 0 to 1, and N counts molecules, not surface atoms.

(A1) The surface is bare at t = 0, so θ(0) = 0.

(A2) J is constant in time and uniform over the surface.

(A3) Each molecule needs one vacant site. All sites are equivalent, a filled site does not affect its neighbours, and impacts fall on sites at random. A molecule that hits a vacant site sticks with probability s0; one that hits a filled site returns to the gas.

(A4) An adsorbed molecule does not leave.

Constant flux and a known initial sticking probability do not suffice by themselves. They fix the initial slope of the coverage curve, while its later course depends on how sticking changes with coverage. Assumption A3 supplies that information.

**Theorem**

Under A1 to A4 the mean coverage is

θ(t) = 1 − exp(−s0 J t/N) = 1 − exp(−t/τ), with τ = N/(s0 J).

**Lemma 1: the flux**

For an ideal gas with partial pressure p, temperature T, molecular mass m and a Maxwell velocity distribution,

J = p/√(2πmkT) = n⟨v⟩/4,

where n is the number density, ⟨v⟩ the mean speed and k Boltzmann's constant.

Proof. Let w be the velocity component towards the surface. Its distribution is

f(w) = √(m/(2πkT)) exp(−mw²/(2kT)).

During dt, molecules with component w > 0 reach the surface from a layer of thickness w dt. Their number per unit area is n w f(w) dw dt. Hence

J = n √(m/(2πkT)) ∫₀^∞ w exp(−mw²/(2kT)) dw.

The integrand is the derivative of −(kT/m) exp(−mw²/(2kT)), so the integral equals kT/m. Therefore

J = n √(m/(2πkT)) (kT/m) = n √(kT/(2πm)).

Inserting n = p/(kT) gives the first form. The mean speed is ⟨v⟩ = √(8kT/(πm)), and one quarter of it is √(kT/(2πm)), which gives the second. ∎

The lemma requires the incoming molecules to keep their equilibrium distribution. This is a good approximation when s0 is small, because few of the molecules near the surface are removed at each impact.

**Lemma 2: the sticking probability**

Under A3, the sticking probability averaged over impacts is s(θ) = s0(1 − θ).

Proof. A random impact finds a vacant site with probability 1 − θ and then sticks with probability s0. It finds a filled site with probability θ and then sticks with probability zero. The sum is s0(1 − θ) + 0·θ. ∎

**Proof of the theorem**

The adsorbed density is Nθ. With no desorption, it grows at the rate of impacts times the fraction that stick:

N dθ/dt = J s0(1 − θ).

Division by N gives dθ/dt = (1 − θ)/τ. Consider the product (1 − θ)e^(t/τ). Its derivative is

d/dt[(1 − θ)e^(t/τ)] = [−dθ/dt + (1 − θ)/τ]e^(t/τ) = 0.

The product is therefore constant. At t = 0 it equals 1 by A1, so 1 − θ = e^(−t/τ), which is the stated law. ∎

**Remark 1: the same law from single sites**

Take M sites on an area M/N. In time t they receive K = JtM/N impacts. One impact fills a given vacant site with probability s0/M, so the site is still vacant after K impacts with probability (1 − s0/M)^K. For large M, ln(1 − s0/M) approaches −s0/M, and

K ln(1 − s0/M) → −K s0/M = −s0 J t/N.

The exponential is thus the chance that a site has escaped every effective impact. In a simulation with 20 000 sites and s0 = 0.005, the covered fraction at t = τ was 0.6310, against 0.6321 from the theorem. The expected statistical scatter is √(0.632 × 0.368/20 000) = 0.0034, so the difference is well within it.

**Remark 2: early and late times**

For t much shorter than τ, the expansion of the exponential gives

θ = t/τ − t²/(2τ²) + …

Growth is at first linear, since nearly every impact finds a vacant site. The second term is the first sign of blocking.

At late times the vacant fraction decays exponentially but stays positive at every finite time. A saturation time therefore needs a target coverage. Solving the theorem for time gives

t(θ) = −τ ln(1 − θ) = τ ln[1/(1 − θ)].

Each further factor of ten in the vacant fraction costs the same additional time, τ ln 10.

**Worked example: a trimethylaluminium pulse**

The parameters are rough typical values for the metal half-cycle of aluminium oxide deposition: T = 473 K, precursor partial pressure 10 mTorr in a total pressure of 1 Torr, s0 = 0.005 and N = 4.00 nm⁻². The precursor is taken as single molecules of molar mass 72.09 g/mol. Lemma 1 gives J = 1.902 × 10⁴ nm⁻² s⁻¹, hence

τ = 4.00/(0.005 × 1.902 × 10⁴) s = 0.0421 s = 42.1 ms.

The times to 90 %, 99 % and 99.9 % coverage are 96.8, 193.7 and 290.5 ms. Their spacing is τ ln 10, as Remark 2 requires.

At fixed temperature J is proportional to p, so the product of pressure and time determines the coverage. The exposure for 99 % is

0.010 Torr × 0.1937 s = 1.94 × 10⁻³ Torr s.

To turn coverage into thickness, take a rough film density of 3.0 g/cm³. One Al₂O₃ unit then occupies 0.0564 nm³. It contains two aluminium atoms, so 4.00 precursor molecules per nm² supply 2.00 units per nm². The saturated growth per cycle is 2.00 × 0.0564 = 0.113 nm. A 100 ms pulse gives 0.907 × 0.113 = 0.102 nm, provided that each water step fully restores the reactive surface.

The theorem also shows why long pulses tolerate flux errors. Differentiation at fixed t gives

J ∂θ/∂J = (t/τ)e^(−t/τ).

At 100 ms this is 2.38 × 0.0927 = 0.22; at 200 ms it is 4.76 × 0.0086 = 0.041. To first order, a flux change of 1 % shifts the coverage by 0.22 percentage points in the first case and by 0.04 in the second.

**Corollary: varying flux**

If J depends on time and the other assumptions hold, then

θ = 1 − exp(−s0Φ/N), with Φ(t) = ∫₀^t J(t′) dt′.

Proof. The rate equation is now dθ/dt = (s0/N)(dΦ/dt)(1 − θ). The derivative of (1 − θ)exp(s0Φ/N) vanishes as before, and its initial value is 1. ∎

The quantity Φ is the fluence, the number of impacts per unit area. Suppose a valve opens so that the flux is J(1 − e^(−t/t_r)), with J its final value. Integration gives

Φ = J[t − t_r(1 − e^(−t/t_r))].

For t much longer than t_r this becomes J(t − t_r), so the late coverage curve is shifted by t_r. With t_r = 10 ms, numerical integration of the rate equation gives a delay of 10.0 ms at 99 % coverage.

**Remark 3: what the sticking law changes**

Keep s0, J and N fixed, and replace A3 by other rules. If sticking stays at s0 until the last site is filled, then dθ/dt = 1/τ and the surface is full at t = τ.

If instead a molecule needs two sites that are vacant independently of each other, the sticking probability is s0(1 − θ)². With x = t/τ,

dθ/dx = (1 − θ)².

Since d/dx[1/(1 − θ)] = (1 − θ)⁻² dθ/dx = 1, and 1/(1 − θ) = 1 at x = 0,

1/(1 − θ) = 1 + x, so θ = x/(1 + x) and x = θ/(1 − θ).

For 99 % this gives x = 0.99/0.01 = 99, or 4.16 s, compared with 4.605τ = 193.7 ms for the linear law. The ratio is 21.5. All three rules have the same initial slope, so a measurement of early uptake cannot distinguish them through that slope. Among the changes evaluated here, this one moves the 99 % time most.

**Remark 4: desorption**

Let adsorbed molecules leave at rate k_d per molecule. A loss term replaces A4:

dθ/dt = (1 − θ)/τ − k_dθ = 1/τ − λθ, with λ = 1/τ + k_d.

The derivative of θe^(λt) is e^(λt)/τ. Integration from θ(0) = 0 gives θe^(λt) = (e^(λt) − 1)/(λτ), so

θ = [1 − e^(−λt)]/(1 + k_dτ).

The final coverage is now 1/(1 + k_dτ), below 1. For a rough barrier of 1.60 eV and an attempt rate of 10¹³ s⁻¹, the Arrhenius rate is k_d = 9.0 × 10⁻⁵ s⁻¹. The steady deficit is about k_dτ = 3.8 × 10⁻⁶. During a 5 s purge without precursor, the lost fraction is 1 − e^(−5 s × k_d) = 4.5 × 10⁻⁴. Both are negligible for this assumed barrier, which is an illustrative value. The rate depends exponentially on it: at 1.3 eV the same formula gives k_d = 0.14 s⁻¹ and half the layer is lost in the purge, and at 1.0 eV the final coverage is only about 0.1. An intact precursor molecule held by a donor bond to a surface oxygen is likely bound by no more than about 1 eV. For trimethylaluminium, A4 therefore rests on the subsequent reaction that releases methane, not on molecular binding.

**Proposition 1: depletion along a duct**

Let gas flow at constant speed U through a duct of width b and height h, whose floor adsorbs over an area A. Let F precursor molecules enter per second. Assume that the gas is well mixed across the duct, that mixing along the flow is negligible, and that the precursor is so dilute that its loss does not change U. Measure time t′ at each place from the arrival of the gas front. Then the far edge reaches 99 % coverage at

t′ = τ ln(1 + 99e^γ), with γ = s0JA/F,

where J and τ refer to the inlet.

Proof. At distance X, conservation of precursor in a thin slice gives

∂n/∂t + U ∂n/∂X = −(N/h) ∂θ/∂t.

With t′ = t − X/U, the two terms on the left combine into U ∂n/∂X at fixed t′. Multiply by h, and let a = bX be the coated area already passed, so that ∂/∂X = b ∂/∂a. Then

Uhb ∂n/∂a = −N ∂θ/∂t′.

Let u be the local density divided by its inlet value. The precursor flow Uhbn equals Fu, so

F ∂u/∂a = −N ∂θ/∂t′.

The local flux is Ju and the local fluence is Φ = J∫u dt′. Integrating over t′ from a bare surface gives

(F/J) ∂Φ/∂a = −Nθ.

Set y = s0Φ/N. The corollary gives θ = 1 − e^(−y), and hence

∂y/∂a = −(s0J/F)(1 − e^(−y)).

Multiplication by e^y turns this into

∂(e^y − 1)/∂a = −(s0J/F)(e^y − 1).

Therefore

e^(y_out) − 1 = (e^(y_in) − 1)e^(−γ).

At the inlet the flux is J, so y_in = t′/τ. At the far edge, 99 % coverage means e^(y_out) = 100. Solving for t′ gives the result. ∎

When γ is small, the time returns to τ ln 100. When 99e^γ is much larger than 1, it is approximately τ(ln 99 + γ). The added time γτ equals NA/F, the time the supply needs to deliver enough molecules to fill the floor.

For a floor of 30 cm by 30 cm and a total flow of 1000 sccm containing 1 % precursor, F = 4.48 × 10¹⁸ s⁻¹ and γ = 1.91. The far edge needs 273.7 ms, which is 80 ms more than the inlet. The delivery time is

NA/F = (4.00 × 10¹⁸ m⁻² × 0.0900 m²)/(4.48 × 10¹⁸ s⁻¹) = 80 ms.

A simulation that followed gas and coverage along the floor also gave 273.7 ms. At equal local times, when the inlet has reached 99 %, the far edge has reached 93.6 %. A pulse timed for the inlet alone would leave the far edge roughly 5 percentage points below the inlet.

With a 1 cm gap the gas takes 41 ms to cross the duct. On a clock started when gas enters, the far edge reaches 99 % at about 274 + 41 = 315 ms. The pulse itself need last only 274 ms in this plug-flow model, because its end arrives with the same delay as its front. The ceiling was taken as inactive. If it adsorbed like the floor, A and γ would double, and the formula would give about 354 ms in local time.

**Proposition 2: diffusion to the surface**

Let a gas layer of thickness L and diffusivity D lie above the surface. It initially has density n0, and its far side is held at n0. Near saturation, once the density in the layer has returned close to n0,

t/τ ≈ −ln(1 − θ) + βθ, with β = s0⟨v⟩L/(4D),

where τ is computed from the flux at density n0.

Proof. Let z be the distance from the surface and Ψ(z,t) = ∫₀^t n(z,t′) dt′. Integrating the diffusion equation ∂n/∂t = D ∂²n/∂z² over time gives

D ∂²Ψ/∂z² = n(z,t) − n0.

Near saturation the right side is small, so Ψ is nearly linear in z. Diffusion towards the surface supplies the uptake, D ∂n/∂z = N dθ/dt at z = 0. Its time integral is D ∂Ψ/∂z = Nθ. At the far side Ψ(L,t) = n0t, and the straight line gives

Ψ(0,t) ≈ n0t − LNθ/D.

By Lemma 1 the fluence at the surface is

Φ = ⟨v⟩Ψ(0,t)/4 ≈ Jt − ⟨v⟩LNθ/(4D).

The corollary requires s0Φ/N = −ln(1 − θ). Multiplying the fluence by s0/N gives t/τ − βθ, and rearrangement gives the result. ∎

For L = 1 cm, D = 150 cm²/s and ⟨v⟩ = 373 m/s,

β = 0.005 × 373 × 0.010/(4 × 0.015) = 0.311.

The delay at 99 % is 0.99βτ = 12.9 ms. A simulation of the diffusing layer also gave 12.9 ms. This number overstates the effect of imperfect mixing across the duct and is not a correction to be added to Proposition 1. The layer is fed from its far side, so its supply must cross the whole gap, whereas gas entering the duct is already spread over the gap and has less far to diffuse. For plug flow the effective diffusion length between the mean gas and the floor is about one third of the gap, so imperfect mixing adds roughly βτ/3, or 4 to 5 ms, to the 273.7 ms of Proposition 1.

**Remark 5: comparison with a real process**

Growth of roughly 0.1 nm per cycle is typical of aluminium oxide deposited from trimethylaluminium and water. The model value of 0.113 nm is consistent with this, but it follows from the chosen N and film density and does not test the adsorption law. The sticking probability is the less certain input. At fixed N and fixed local flux J, the time to a given coverage varies as 1/s0, so halving s0 doubles it. At the far edge of the duct the relative increase is smaller, because the added time NA/F does not depend on s0.

A real oxide surface also strains A3. The precursor can react with one or with two hydroxyl groups, and the methyl groups it retains can block neighbouring sites. If two independent vacancies were needed throughout, the 99 % time would rise from 0.19 s to 4.16 s. That is a model comparison, not a prediction for a particular reactor. The quadratic law also requires vacancies that stay uncorrelated, for example because adsorbates move. Immobile molecules that fill neighbouring pairs of sites leave isolated vacancies that can never be used, and they approach that lower saturation exponentially. On a line of sites the covered fraction is 1 − exp[−2(1 − e^(−s))] after s attempts per pair. Measured against its limit of 0.865 and at the same initial slope, it reaches 99 % at about 8τ, or 0.34 s, far sooner than 99τ. A pulse length taken from the theorem is therefore a design value for a flat surface with one-site sticking and adequate supply. Deep holes need a separate treatment, because their walls do not receive a uniform flux. The numerical output below lists the main values used here.

Numbers as computed

```
Temperature: 473 K
Precursor partial pressure: 10.0 mTorr
Total pressure: 1.0 Torr
Precursor molar mass: 72.09 g/mol
Initial sticking probability s0: 0.005
Saturated density N: 4.00 nm^-2
Mean molecular speed: 372.7 m/s
Impinging flux J: 1.9023e+04 nm^-2 s^-1
Flux by velocity quadrature: 1.9023e+04 nm^-2 s^-1
Adsorption time tau: 42.05 ms
Coverage after 20 ms: 0.3785
Coverage after 50 ms: 0.6955
Coverage after 100 ms: 0.9073
Coverage after 200 ms: 0.9914
Time to 90.0 %: 96.8 ms
Time to 99.0 %: 193.7 ms
Time to 99.9 %: 290.5 ms
Exposure for 99 %: 1.937e-03 Torr s
Assumed film density: 3.0 g/cm^3
Growth per cycle at saturation: 0.1129 nm
Growth per cycle, 100 ms pulse: 0.1024 nm
Random impacts, t/tau=0.5: 0.3921 (formula 0.3935)
Random impacts, t/tau=1.0: 0.6310 (formula 0.6321)
Random impacts, t/tau=2.0: 0.8642 (formula 0.8647)
Random impacts, t/tau=4.0: 0.9820 (formula 0.9817)
99 % time, linear sticking law: 4.605 tau
99 % time, quadratic law: 99.0 tau = 4.16 s
Ratio quadratic/linear 99 % time: 21.5
Duct side: 30 cm; gap: 1.0 cm
Total gas flow: 1000 sccm
Precursor supply F: 4.478e+18 molecules/s
Duct depletion number gamma: 1.912
Far-edge 99 % time, formula: 273.7 ms
Far-edge 99 % time, simulation: 273.7 ms
Far-edge coverage when inlet is at 99 %: 0.9360
Gas transit time along duct: 41.0 ms
Gas diffusivity: 150 cm^2/s
Diffusion number beta: 0.311
Diffusion delay at 99 %, formula: 12.93 ms
Diffusion delay, simulation: 12.93 ms
Valve rise time: 10.0 ms
Valve delay at 99 %, simulation: 10.00 ms
Desorption barrier: 1.60 eV
Desorption attempt rate: 1.0e+13 s^-1
Desorption rate: 8.96e-05 s^-1
Steady coverage loss during exposure: 3.77e-06
Fraction lost in a 5 s purge: 4.48e-04
```
